# Two critical thicknesses of a first-order ferroelectric film with imperfect screening: a numerical check

```python
"""
Result under test: a first-order Landau film with linear imperfect screening
loses its uniform polar state in two stages as the thickness d decreases:
  d_global = L*(1/(eps0*(3 b^2/(16 c) - a)) - eps_b)  polar = nonpolar energy
  d_meta   = L*(1/(eps0*(b^2/(4 c) - a)) - eps_b)     polar minimum vanishes
Landau density: a P^2/2 + b P^4/4 + c P^6/6, b < 0 < c, a = slope*(T - T0).
L: total screening length of both electrodes (each length / permittivity).
eps_b: background permittivity along the normal; eps_x: in-plane permittivity.
K: depolarizing stiffness, field = -K P. g: gradient coefficient, g|grad P|^2/2.
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solveh_banded
from scipy.optimize import brentq, minimize

eps0, e, kB = const.epsilon_0, const.e, const.k
hbar, h, me = const.hbar, const.h, const.m_e
nm = 1e-9

# Rough, rounded parameters: ferroelectric fluoropolymer between good metals
slope, T0 = 7e7, 315.0
b, c = -2e12, 2e14
eps_b, eps_x = 4.0, 10.0
lam, eps_e = 0.05 * nm, 1.0
L = 2 * lam / eps_e
T = 340.0


def a_of(temp):
    return slope * (temp - T0)


def landau(P, a):
    return a * P**2 / 2 + b * P**4 / 4 + c * P**6 / 6


def thickness(a_critical, a, length=L):
    return length * (1 / (eps0 * (a_critical - a)) - eps_b)


def stiffness(k, d):
    """Derived stiffness for in-plane wavevector k."""
    x = np.maximum(np.asarray(k) * np.sqrt(eps_x / eps_b) * d / 2, 1e-8)
    denominator = (2 * eps_b / d * x / np.tanh(x)
                   + eps_e * np.sqrt(np.asarray(k)**2 + 1 / lam**2))
    return 2 / (eps0 * d * denominator)


def critical_gradient(d):
    D0 = 2 * eps_b / d + eps_e / lam
    D2 = eps_x * d / 6 + eps_e * lam / 2
    return L / (eps0 * (d + eps_b * L)) * D2 / D0


def film_field(d, P_cells, k=0.0):
    """Finite-volume Poisson-Thomas-Fermi solution of metal/film/metal."""
    n, m = len(P_cells), 800
    metal = np.ones(m)
    width = np.concatenate([metal * lam / 40, np.full(n, d / n),
                            metal * lam / 40])
    eps = np.concatenate([metal * eps_e, np.full(n, eps_b), metal * eps_e])
    metal_mass = metal * eps_e * (k**2 + 1 / lam**2)
    mass = np.concatenate([metal_mass, np.full(n, eps_x * k**2), metal_mass])
    P = np.concatenate([0 * metal, P_cells, 0 * metal])
    link, load = eps / width, mass * width / 2
    band = np.zeros((2, len(width) - 1))
    band[0, 1:] = -link[1:-1]
    band[1] = link[:-1] + link[1:] + load[:-1] + load[1:]
    inner = solveh_banded(band, (P[:-1] - P[1:]) / eps0)
    potential = np.concatenate([[0.0], inner, [0.0]])
    return (-np.diff(potential) / width)[m:m + n]


def numeric_stiffness(d, k=0.0, cells=400):
    return -np.mean(film_field(d, np.ones(cells), k))


a = a_of(T)
a_global, a_meta = 3 * b**2 / (16 * c), b**2 / (4 * c)
d_global, d_meta = thickness(a_global, a), thickness(a_meta, a)
P_global, P_meta = np.sqrt(-3 * b / (4 * c)), np.sqrt(-b / (2 * c))

# Test: stiffness, uniform and modulated, against the full electrostatics
for d in (2 * nm, 5 * nm, 20 * nm):
    K_uniform = L / (eps0 * (d + eps_b * L))
    assert abs(numeric_stiffness(d) / K_uniform - 1) < 2e-4
    for k in (2e8, 1e9, 3e9):
        # cells must be much thinner than the decay length of the potential
        K_mesh = numeric_stiffness(d, k, cells=2000)
        assert abs(K_mesh / stiffness(k, d) - 1) < 5e-4

# Test: energy of a polarization that varies through the thickness
rng = np.random.default_rng(4)
P_z = 0.08 + 0.03 * rng.standard_normal(400)
energy_z = -np.mean(P_z * film_field(d_global, P_z)) / 2
K_g = L / (eps0 * (d_global + eps_b * L))
formula_z = K_g * P_z.mean()**2 / 2 + P_z.var() / (2 * eps0 * eps_b)
assert abs(energy_z / formula_z - 1) < 2e-4
assert energy_z > K_g * np.mean(P_z**2) / 2

# Test: both thicknesses from energy curves with the numerical stiffness
P_grid = np.linspace(0.02, 0.2, 20001)
P_mid = (P_grid[1:] + P_grid[:-1]) / 2


def energy_curve(d, a_value):
    return landau(P_grid, a_value) + numeric_stiffness(d) * P_grid**2 / 2


def reduced_slope(d, a_value):
    return np.diff(energy_curve(d, a_value)) / np.diff(P_grid) / P_mid


for temp in (300.0, 340.0, 375.0):
    at = a_of(temp)
    found = brentq(lambda d: reduced_slope(d, at).min(), 0.5 * nm, 300 * nm,
                   xtol=1e-16)
    assert abs(found / thickness(a_meta, at) - 1) < 3e-4
    P_found = P_mid[np.argmin(reduced_slope(found, at))]
    assert abs(P_found / P_meta - 1) < 1e-3
    if at < a_global:
        found = brentq(lambda d: energy_curve(d, at).min(), 0.5 * nm,
                       300 * nm, xtol=1e-16)
        assert abs(found / thickness(a_global, at) - 1) < 3e-4
        P_found = P_grid[np.argmin(energy_curve(found, at))]
        assert abs(P_found / P_global - 1) < 1e-3
    else:
        # even without depolarization the polar minimum lies above zero
        assert landau(P_grid, at).min() > 0

# Test: thickness above which the nonpolar state is unstable, at 300 K
a300, dP = a_of(300.0), 1e-4
d_nonpolar300 = thickness(0.0, a300)
found = brentq(lambda d: 2 * landau(dP, a300) / dP**2 + numeric_stiffness(d),
               0.5 * nm, 300 * nm, xtol=1e-16)
assert abs(found / d_nonpolar300 - 1) < 3e-4

# Test: long-wave limit and upper bound that define the critical gradient
gc_global, gc_meta = critical_gradient(d_global), critical_gradient(d_meta)
K_zero = numeric_stiffness(d_global)
ratios = [(K_zero - numeric_stiffness(d_global, k)) / k**2 / gc_global
          for k in (5e7, 3e8, 1e9, 3e9)]
assert abs(ratios[0] - 1) < 0.01 and max(ratios) < 1.001

# Test: second variation just above d_meta, on both sides of the criterion
d_near = d_meta * (1 + 1e-6)
a_near = a + stiffness(0.0, d_near)
x_near = (-b + np.sqrt(b**2 - 4 * a_near * c)) / (2 * c)
k_scan = np.linspace(0, 5e9, 2001)
base = a + 3 * b * x_near + 5 * c * x_near**2 + stiffness(k_scan, d_near)
assert (base + 1.01 * gc_meta * k_scan**2).min() > 0
assert (base + 0.50 * gc_meta * k_scan**2).min() < 0


def lowest_modulated_energy(g):
    """Lowest mean energy density found at d_global among striped states."""
    n, unit, lowest = 256, K_g * P_global**2 / 2, np.inf
    for period in (3 * nm, 6 * nm, 12 * nm):
        k = 2 * np.pi * np.fft.rfftfreq(n, period / n)
        kernel = stiffness(k, d_global) + g * k**2

        def objective(p):
            P = p * P_global
            response = np.fft.irfft(kernel * np.fft.rfft(P), n)
            value = np.sum(landau(P, a) + P * response / 2)
            force = a * P + b * P**3 + c * P**5 + response
            return value / unit, force * P_global / unit

        wave = np.cos(2 * np.pi * (np.arange(n) + 0.5) / n)
        for start in (np.tanh(4 * wave), 0.5 + 0.7 * wave):
            result = minimize(objective, start, jac=True, method="L-BFGS-B",
                              options={"maxiter": 400})
            lowest = min(lowest, result.fun * unit / n)
    return lowest


# Test: stiff walls exclude stripes of lower energy, soft walls admit them
stiff_energy = lowest_modulated_energy(1.05 * gc_global)
soft_energy = lowest_modulated_energy(0.10 * gc_global)
assert stiff_energy > -1.0
assert soft_energy < -1e4

# Sizes of neglected effects
K_m = L / (eps0 * (d_meta + eps_b * L))
E_global, E_meta = K_g * P_global, K_m * P_meta
breakdown = 5e8
x_bulk = (-b + np.sqrt(b**2 - 4 * a * c)) / (2 * c)
curvature_bulk = a + 3 * b * x_bulk + 5 * c * x_bulk**2
xi_needed = np.sqrt(max(gc_global, gc_meta) / curvature_bulk)
layer = 0.5 * nm

# Nonlinear Thomas-Fermi screening in a free-electron metal of the same length
bohr = const.physical_constants["Bohr radius"][0]
k_F = np.pi * bohr / (4 * lam**2)
E_F, density = (hbar * k_F)**2 / (2 * me), k_F**3 / (3 * np.pi**2)
charge = P_global * d_global / (d_global + eps_b * L)
target = charge**2 / (2 * eps0 * density * E_F)


def screening_integral(u):
    return 0.4 * ((1 + u)**2.5 - 1) - u - target


drop = (brentq(screening_integral, 0, 1)
        - brentq(screening_integral, -0.9, 0)) * E_F / e
nonlinear_change = drop / (charge * L / eps0) - 1

# Tunnelling at a small read voltage through the thinnest polar film
barrier_eV, read_V = 2.0, 0.1
momentum = np.sqrt(2 * me * barrier_eV * e)
J_tunnel = (momentum / d_meta * (e / h)**2 * read_V
            * np.exp(-2 * d_meta * momentum / hbar))

# In-plane clamping by a stiff substrate changes the quartic coefficient
young, poisson, electrostriction = 3e9, 0.3, 2.0
b_clamped = b + 4 * young / (1 - poisson) * electrostriction**2
dg_clamped = thickness(3 * b_clamped**2 / (16 * c), a)
dm_clamped = thickness(b_clamped**2 / (4 * c), a)


def barrier_density(d):
    a_star = a + stiffness(0.0, d)
    root = np.sqrt(b**2 - 4 * a_star * c)
    top, bottom = np.sqrt((-b - root) / (2 * c)), np.sqrt((-b + root) / (2 * c))
    return landau(top, a_star) - landau(bottom, a_star)


def column_barrier(d):
    return barrier_density(d) * d**3 / (kB * T)


d_thermal = brentq(lambda d: column_barrier(d) - 30, d_meta * 1.0001, d_global)
bias_density = P_global * 0.1 / (d_global + eps_b * L)
L_oxide = L + 1 * nm / 9


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Temperature T", T, "K")
show("Landau slope", slope, "J m/(C^2 K)")
show("Landau temperature T0", T0, "K")
show("Quartic coefficient b", b, "J m^5/C^4")
show("Sextic coefficient c", c, "J m^9/C^6")
show("Background permittivity eps_b", eps_b)
show("In-plane permittivity eps_x", eps_x)
show("Screening length per electrode", lam / nm, "nm")
show("Total screening length", L / nm, "nm")
show("a at T", a, "J m/C^2")
show("Critical a*, equal energies", a_global, "J m/C^2")
show("Critical a*, minimum vanishes", a_meta, "J m/C^2")
show("Bulk equal-energy temperature", T0 + a_global / slope, "K")
show("Bulk polar stability limit", T0 + a_meta / slope, "K")
show("d_global", d_global / nm, "nm")
show("d_meta", d_meta / nm, "nm")
show("d_global in bohr", d_global / bohr, "bohr")
show("d_meta in bohr", d_meta / bohr, "bohr")
show("P at d_global", P_global * 100, "uC/cm2")
show("P at d_meta", P_meta * 100, "uC/cm2")
show("Depolarizing field at d_global", E_global / 1e8, "MV/cm")
show("Depolarizing field at d_meta", E_meta / 1e8, "MV/cm")
show("Voltage across film at d_global", E_global * d_global, "V")
show("Voltage across film at d_meta", E_meta * d_meta, "V")
show("300 K: d_global", thickness(a_global, a300) / nm, "nm")
show("300 K: d_meta", thickness(a_meta, a300) / nm, "nm")
show("300 K: nonpolar state unstable above", d_nonpolar300 / nm, "nm")
show("375 K: d_meta (no d_global)", thickness(a_meta, a_of(375)) / nm, "nm")
show("Critical gradient g_c at d_global", gc_global, "J m^3/C^2")
show("Critical gradient g_c at d_meta", gc_meta, "J m^3/C^2")
show("Bulk correlation length needed", xi_needed / nm, "nm")
show("Lowest stripe energy found, g=0.1 g_c", soft_energy / 1e6, "J/cm3")
show("Molecular layer, rough", layer / nm, "nm")
show("Layers in film at d_meta", d_meta / layer)
show("Breakdown field, rough", breakdown / 1e8, "MV/cm")
show("Field at d_meta / breakdown", E_meta / breakdown)
show("Metal Fermi energy", E_F / e, "eV")
show("Nonlinear change of screening voltage", 100 * nonlinear_change, "%")
show("Tunnel barrier, rough", barrier_eV, "eV")
show("Tunnel current at d_meta, 0.1 V, free-electron mass", J_tunnel / 1e4, "A/cm2")
show("Young modulus, rough", young / 1e9, "GPa")
show("Poisson ratio, rough", poisson)
show("Electrostriction, rough", electrostriction, "m^4/C^2")
show("Clamped film: d_global", dg_clamped / nm, "nm")
show("Clamped film: d_meta", dm_clamped / nm, "nm")
show("Barrier of d x d column at d_global, without side walls", column_barrier(d_global), "kT")
show("Column barrier without side walls is 30 kT at d", d_thermal / nm, "nm")
show("Barrier density at d_global", barrier_density(d_global) / 1e6, "J/cm3")
show("Bias energy, 0.1 V work-function gap", bias_density / 1e6, "J/cm3")
show("With 1 nm oxide (eps 9): d_global",
     thickness(a_global, a, L_oxide) / nm, "nm")
show("With 1 nm oxide (eps 9): d_meta",
     thickness(a_meta, a, L_oxide) / nm, "nm")
print("tests ok")
```

Output:

```
Temperature T: 340 K
Landau slope: 7e+07 J m/(C^2 K)
Landau temperature T0: 315 K
Quartic coefficient b: -2e+12 J m^5/C^4
Sextic coefficient c: 2e+14 J m^9/C^6
Background permittivity eps_b: 4
In-plane permittivity eps_x: 10
Screening length per electrode: 0.05 nm
Total screening length: 0.1 nm
a at T: 1.75e+09 J m/C^2
Critical a*, equal energies: 3.75e+09 J m/C^2
Critical a*, minimum vanishes: 5e+09 J m/C^2
Bulk equal-energy temperature: 368.6 K
Bulk polar stability limit: 386.4 K
d_global: 5.247 nm
d_meta: 3.075 nm
d_global in bohr: 99.15 bohr
d_meta in bohr: 58.11 bohr
P at d_global: 8.66 uC/cm2
P at d_meta: 7.071 uC/cm2
Depolarizing field at d_global: 1.732 MV/cm
Depolarizing field at d_meta: 2.298 MV/cm
Voltage across film at d_global: 0.9088 V
Voltage across film at d_meta: 0.7067 V
300 K: d_global: 1.953 nm
300 K: d_meta: 1.467 nm
300 K: nonpolar state unstable above: 10.36 nm
375 K: d_meta (no d_global): 13.72 nm
Critical gradient g_c at d_global: 8.149e-10 J m^3/C^2
Critical gradient g_c at d_meta: 7.406e-10 J m^3/C^2
Bulk correlation length needed: 0.1673 nm
Lowest stripe energy found, g=0.1 g_c: -0.6099 J/cm3
Molecular layer, rough: 0.5 nm
Layers in film at d_meta: 6.15
Breakdown field, rough: 5 MV/cm
Field at d_meta / breakdown: 0.4596
Metal Fermi energy: 10.53 eV
Nonlinear change of screening voltage: 0.005175 %
Tunnel barrier, rough: 2 eV
Tunnel current at d_meta, 0.1 V, free-electron mass: 6.458e-12 A/cm2
Young modulus, rough: 3 GPa
Poisson ratio, rough: 0.3
Electrostriction, rough: 2 m^4/C^2
Clamped film: d_global: 6.064 nm
Clamped film: d_meta: 3.477 nm
Barrier of d x d column at d_global, without side walls: 64.11 kT
Column barrier without side walls is 30 kT at d: 4.588 nm
Barrier density at d_global: 2.083 J/cm3
Bias energy, 0.1 V work-function gap: 1.534 J/cm3
With 1 nm oxide (eps 9): d_global: 11.08 nm
With 1 nm oxide (eps 9): d_meta: 6.492 nm
tests ok
```
